\section*{Parity-Violating Energies of H2O2 and H2S2: Which Centres Give Z^5?}

\section{The problem}

Hydrogen peroxide and disulfane, H--X--X--H with X = O or S, are chiral at a general dihedral angle $\phi$. The weak interaction between electrons and nuclei then shifts their energies. In atomic units, with point nuclei and the nuclear-spin-independent part alone,
\begin{equation}
H_{\rm PV}=\frac{G_F}{2\sqrt2}\sum_A Q_A\sum_i\gamma_5(i)\,\delta(\mathbf r_i-\mathbf R_A),\qquad
\gamma_5=\begin{pmatrix}0&1\\1&0\end{pmatrix},
\label{hpv}
\end{equation}
where $Q_A=Z_A(1-4\sin^2\theta_W)-N_A$ and $G_F=2.2225\times10^{-14}\,E_{\rm h}a_0^3$. For $^{16}$O and $^{32}$S, $Q=-7.14$ and $-14.28$.

(a) Compute $E_{\rm PV}(\phi)=\langle H_{\rm PV}\rangle$ and show that it vanishes at planar geometries. (b) Explain why it is said to grow as $Z^5$, and decide which atoms supply the five powers.

\section{A tempting solution to (b)}

The weak operator mixes $s$ and $p$ waves at a nucleus. With $|Q|\sim Z$, $\phi_s(0)\sim Z^{1/2}$ and $|\nabla\phi_p(0)|\sim Z^{3/2}$, its matrix element is of order $Z^3$. A closed shell also needs spin--orbit coupling, of order $Z^2$. Both are strongest at a heavy nucleus, so each atom X seems to contribute
\begin{equation}
E_A\sim\frac{(\text{weak})_A(\text{spin--orbit})_A}{\Delta\varepsilon}\propto Z_A^3Z_A^2=Z_A^5 .
\label{wrong}
\end{equation}
On this argument one heavy atom in a light chiral molecule would suffice for $Z^5$. The powers are reasonable, but \eqref{wrong} multiplies the sizes of two vectors whose scalar product is what enters the energy. To see this we need the energy itself.

\section{Planar geometries}

A reflection is an inversion times a rotation by $\pi$. Inversion acts on Dirac spinors with $\beta$, and $\beta\gamma_5\beta=-\gamma_5$; rotations commute with $\gamma_5$. A reflection therefore turns the parity-conserving Hamiltonian at $\phi$ into that at $-\phi$, and $H_{\rm PV}(\phi)$ into $-H_{\rm PV}(-\phi)$. For a nondegenerate ground state,
\begin{equation}
E_{\rm PV}(-\phi)=-E_{\rm PV}(\phi).
\end{equation}
At $\phi=0$ this gives $E_{\rm PV}=0$. At $180^\circ$, where $-180^\circ$ is the same geometry, it gives zero again. Being odd and periodic, the energy is a series $\sum_n b_n\sin n\phi$. Nothing here forbids further zeros at chiral angles.

\section{From four components to a scalar product}

Let $V$ be the mean-field potential and measure energies from $c^2$. Expand the upper component in real functions $\chi$ with coefficients $a$, and the lower one in $(\boldsymbol\sigma\cdot\mathbf p/2c)\chi$ with coefficients $b$. Since $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2=2T$, the Dirac equation becomes
\begin{equation}
\begin{pmatrix}V&T\\T&\dfrac{W}{4c^2}-T\end{pmatrix}\!\begin{pmatrix}a\\b\end{pmatrix}
=\varepsilon\begin{pmatrix}S&0\\0&\dfrac{T}{2c^2}\end{pmatrix}\!\begin{pmatrix}a\\b\end{pmatrix},
\quad W=\boldsymbol\sigma\cdot\mathbf p\,V\boldsymbol\sigma\cdot\mathbf p .
\label{dirac}
\end{equation}
The $-T$ is the rest-energy term $-2c^2p^2/4c^2$. Using $\sigma_j\sigma_k=\delta_{jk}+i\epsilon_{jkl}\sigma_l$,
\begin{equation}
W=W_0+i\boldsymbol\sigma\cdot\mathbf W,\qquad
\mathbf W_{\mu\nu}=\int V\,\nabla\chi_\mu\times\nabla\chi_\nu\,d^3r .
\label{w}
\end{equation}

If $\mathbf W=0$, equation \eqref{dirac} is the same for both spins, and each pair of spinors has common real $a$ and $b$. The chirality density is then linear in $\boldsymbol\sigma$, and its spin trace is zero. The energy thus starts at first order in $\mathbf W$.

To leading order in $1/c$, $b=a$ for electron states. Between real orbitals $i$ and $a$, with $\mathbf p=-i\nabla$, the operator $\gamma_5\delta_A$ gives
\begin{equation}
\frac{1}{2c}\left[\phi_i(-i\boldsymbol\sigma\cdot\nabla\phi_a)+(i\boldsymbol\sigma\cdot\nabla\phi_i)\phi_a\right]_A
=-\frac{i}{2c}\boldsymbol\sigma\cdot\mathbf Y^A_{ia},\quad
\mathbf Y^A_{ia}=[\phi_i\nabla\phi_a-\phi_a\nabla\phi_i]_A .
\end{equation}
The spin--orbit element is $(i/4c^2)\boldsymbol\sigma\cdot\mathbf W_{ai}$. Occupied--occupied mixing cancels in the sum over a closed shell, because exchanging the two orbitals reverses the denominator. For occupied $i$ and virtual $a$, the two operator orderings give a factor 2, ${\rm tr}(\sigma_j\sigma_k)=2\delta_{jk}$ another 2, and $(-i)(i)=1$:
\begin{align}
E_{\rm PV}&=\sum_A\frac{G_FQ_A}{2\sqrt2}\,\frac{1}{2c}\,\frac{1}{4c^2}\,4
\sum_{ia}\frac{\mathbf Y^A_{ia}\cdot\mathbf W_{ai}}{\varepsilon_i-\varepsilon_a}\nonumber\\
&=\sum_A\frac{G_FQ_A}{4\sqrt2\,c^3}\sum_{ia}\frac{\mathbf Y^A_{ia}\cdot\mathbf W_{ai}}{\varepsilon_i-\varepsilon_a}.
\label{pt}
\end{align}

Negative-energy states could enter at the same order: their $b\sim c$ offsets the denominator $2c^2$. Their closure sum is $2c^2T^{-1}$, which leaves a term proportional to $\phi_i\nabla\cdot[T^{-1}(\nabla V\times\nabla\phi_i)]$ at the nucleus. In a complete basis the divergence commutes with $T^{-1}$, and $\nabla V\times\nabla\phi_i=\nabla\times(V\nabla\phi_i)$ has no divergence, so the term is zero.

\section{The fault: one centre gives a vanishing triple product}

Suppose that near A every orbital consists of one $s$ and one radial $p$ function,
\begin{equation}
\phi_i=s_if_s(r)+(\mathbf p_i\cdot\mathbf r)f_p(r),
\end{equation}
where $\mathbf p_i$ now denotes a coefficient vector. At the nucleus,
\begin{equation}
\mathbf Y^A_{ia}=f_s(0)f_p(0)\,(s_i\mathbf p_a-s_a\mathbf p_i).
\end{equation}
Let A also supply the spin--orbit coupling through a spherical potential $V_A$. Integrating \eqref{w} by parts, with $\nabla V_A=V_A'\mathbf r/r$,
\begin{equation}
\mathbf W_{ai}=-\int\phi_a\frac{V_A'}{r}\,\mathbf r\times\nabla\phi_i\,d^3r .
\end{equation}
The operator $\mathbf r\times\nabla$ annihilates radial functions and turns $\mathbf p_i\cdot\mathbf r$ into $\mathbf r\times\mathbf p_i$. The $s_a$ term is odd in $\mathbf r$ and drops out. The angular average of $(\mathbf p_a\cdot\mathbf r)\mathbf r$ is $r^2\mathbf p_a/3$, so
\begin{equation}
\mathbf W_{ai}=-K_A\,\mathbf p_a\times\mathbf p_i,\qquad
K_A=\int\frac{V_A'}{r}f_p^2\frac{r^2}{3}\,d^3r .
\end{equation}
Therefore
\begin{equation}
\mathbf Y^A_{ia}\cdot\mathbf W_{ai}\propto
s_i\,\mathbf p_a\cdot(\mathbf p_a\times\mathbf p_i)-s_a\,\mathbf p_i\cdot(\mathbf p_a\times\mathbf p_i)=0 .
\end{equation}
This is the single-centre theorem. It holds for every orbital pair, whatever the energy denominators, so estimate \eqref{wrong} has a zero coefficient in this model.

If the spin--orbit coupling comes from another atom B, the product is
\begin{equation}
-K_B\,f_s(0)f_p(0)\,(s_i^A\mathbf p_a^A-s_a^A\mathbf p_i^A)\cdot(\mathbf p_a^B\times\mathbf p_i^B),
\label{two}
\end{equation}
and no vector need repeat. The estimate becomes $Z_A^3Z_B^2$. Two equal heavy atoms give $Z^5$; one heavy atom A with a light partner B gives two terms, $Z_A^3Z_B^2$ and $Z_B^3Z_A^2$, so at most $Z_A^3$ as long as the same-atom term can be neglected; unless $Z_A\gg Z_B$ the two terms can be of similar size.

With several radial $p$ functions, $\mathbf Y$ and $\mathbf W$ weight the coefficient vectors differently, and the exact zero is lost. It is also lost when the orbitals have $d$ components on A, which add to $\mathbf W$ a part unrelated to the $p$ vectors; the cosines quoted next keep only the $s$ and $p$ functions of the atom. In a minimal basis for H$_2$O$_2$ the largest $|\cos(\mathbf Y,\mathbf W)|$ from one atom is $10^{-16}$; with several $p$ shells it reaches 0.85 for some pair. The largest $|\mathbf Y\cdot\mathbf W|$ is still only $3\times10^{-4}$ of the largest product $|\mathbf Y||\mathbf W|$, so such large cosines occur only in pairs for which that product of lengths is small. Whether the theorem still governs the sum has to be computed.

\section{Where the powers come from}

Close to a heavy nucleus a valence electron's binding energy is negligible. Neglect screening there too. The radial function $u=rR$ then obeys
\begin{equation}
u''+\left[\frac{2Z}{r}-\frac{l(l+1)}{r^2}\right]u=0,\qquad u=C\sqrt r\,J_{2l+1}(x),\quad x=\sqrt{8Zr}.
\end{equation}
At large $x$, $J_n^2$ has amplitude $2/\pi x$. With $k=\sqrt{2Z/r}$, matching to $u=A\cos(\cdots)/\sqrt k$ gives $A^2=C^2r(2/\pi x)k=C^2/\pi$. Semiclassical normalization, with $\cos^2\to\tfrac12$, gives $A^2=2/\int dr/k$, a quantity set, in a heavy atom, mainly by its outer region. From $J_1\simeq x/2$ and $J_3\simeq x^3/48$,
\begin{equation}
R_s(0)^2=2ZC^2=2\pi ZA^2,\qquad
\left(\frac{R_p}{r}\right)^2_0=\frac{(8Z)^3C^2}{48^2}=\frac{2\pi Z^3A^2}{9}.
\end{equation}

The spin--orbit constant is $\xi=(Z/2c^2)\int u^2r^{-3}dr$. For $l=1$, multiply the radial equation by $2u'$ and integrate. The boundary terms vanish, leaving $\int u^2r^{-3}dr=(Z/2)\int u^2r^{-2}dr$. Since $dr/r=2dx/x$, the last integral is $2C^2\int J_3^2dx/x$. To evaluate it, put $L_n=\int_0^\infty J_nJ_{n+1}dx$. The relation $J_{n-1}-J_{n+1}=2J_n'$ gives $L_{n-1}=L_n$ for $n\ge1$, and $J_1=-J_0'$ gives $L_0=\tfrac12$. Then $2nJ_n/x=J_{n-1}+J_{n+1}$ gives $2n\int J_n^2dx/x=L_{n-1}+L_n=1$. Hence $\int J_3^2dx/x=1/6$ and
\begin{equation}
\xi=\frac{Z}{2c^2}\,\frac Z2\,\frac{C^2}{3}=\frac{\pi Z^2A^2}{12c^2}.
\end{equation}
At fixed $A$, and with $|Q|\sim Z$, the weak factor $|Q|R_s(0)(R_p/r)_0$ grows as $Z^3$ and $\xi$ as $Z^2$.

\section{The computed curves}

A positive $\phi$ is the IUPAC positive torsion angle: viewed along X--X, the front X--H bond turns clockwise to eclipse the rear one. The molecules are rigid: $r_{\rm XX}=1.45$ and $2.05$~\AA, $r_{\rm XH}=0.97$ and $1.35$~\AA, and XXH angles $100^\circ$ and $95^\circ$ for X = O and S. Equation \eqref{dirac} is diagonalized with uncontracted double-zeta functions on X, with added steep $p$ functions. The upper block uses the nonrelativistic self-consistent SVWN potential, the lower block superposed atomic potentials. To first order, spin--orbit coupling changes neither the density nor the spin density of a closed shell, so this functional produces no further response at that order.

\begin{center}
\begin{tabular}{rrr}
$\phi$ & H$_2$O$_2$ ($10^{-19}E_{\rm h}$) & H$_2$S$_2$ ($10^{-17}E_{\rm h}$)\\
$45^\circ$ & $-5.33$ & $-2.19$\\
$90^\circ$ & $2.02$ & $-0.32$\\
$135^\circ$ & $8.00$ & $1.66$
\end{tabular}
\end{center}

At $0^\circ$ and $180^\circ$ the values are below $10^{-7}$ of each curve's maximum, and H$_2$O$_2$ at $-45^\circ$ gives $+5.33\times10^{-19}E_{\rm h}$. Three sine terms fitted to the table satisfy
\begin{equation}
b_2=\frac{E_{45}-E_{135}}2,\qquad b_1+b_3=\frac{E_{45}+E_{135}}{\sqrt2},\qquad b_1-b_3=E_{90}.
\end{equation}
For H$_2$O$_2$, $b_2=(-5.33-8.00)/2=-6.66$, $b_1=1.95$ and $b_3=-0.06$, in $10^{-19}E_{\rm h}$. The dominant $\sin2\phi$ term puts a zero near $90^\circ$, and $b_1$ moves it: the series vanish near $81^\circ$ for H$_2$O$_2$ and $95^\circ$ for H$_2$S$_2$. At $70^\circ$, an angle not used in the fit, the H$_2$O$_2$ series gives $-2.42$ against $-2.30$ computed directly.

At $45^\circ$ the leading formula \eqref{pt} gives $-5.24\times10^{-19}$ and $-2.08\times10^{-17}E_{\rm h}$, smaller in magnitude than the Dirac results by about 2\% and 5\% in this basis. For H$_2$O$_2$, quadrupling $c$ and multiplying the energy by $4^3$ reduces the difference to 0.1\%, as expected in a fixed basis for corrections of relative order $c^{-2}$. The percentages themselves have no basis limit. At a point charge the Dirac $s_{1/2}$ and $p_{1/2}$ functions diverge as $r^{\gamma-1}$, with $\gamma=\sqrt{1-Z^2/c^2}$, so the difference keeps growing slowly as steeper functions are added. A nucleus of finite size removes this divergence; here the finite basis does so. Using the full molecular potential in the lower block changes the H$_2$O$_2$ result by 0.4\%.

The mirror forms at $45^\circ$ differ by $2|E_{\rm PV}|$: $1.07\times10^{-18}E_{\rm h}$ ($2.8\times10^{-12}$~J/mol, 7.0~mHz) for H$_2$O$_2$, and $4.4\times10^{-17}E_{\rm h}$ ($1.15\times10^{-10}$~J/mol, 0.29~Hz) for H$_2$S$_2$. Geometry relaxation, vibration, correlation beyond the functional, the Breit interaction, relativistic density relaxation, nuclear size and radiative corrections are omitted. The basis is not converged either: the digits refer to this double-zeta set. In H$_2$O$_2$, adding steeper $s$ and $p$ functions on O, which describe the orbitals at the nucleus better, increases the magnitude of the leading sum by about 7\% at both $45^\circ$ and $90^\circ$; the figure depends on how steep the added functions are. An augmented triple-zeta $spd$ set with steep functions changes the leading sum from $-5.24$ to $-5.76$ at $45^\circ$ and from $1.96$ to $1.60$ at $90^\circ$, in $10^{-19}E_{\rm h}$: a rise of 10\% in magnitude and a fall of 18\%. The relative shift is larger at $90^\circ$, where the dominant $\sin2\phi$ term vanishes, and it moves the chiral zero closer to $90^\circ$. The table, the sine coefficients and the molecular ratios below are uncertain at this level; the basis dependence for H$_2$S$_2$ was not examined.

\section{Which atom does what}

Splitting $\mathbf W$ by its source atom at $45^\circ$ in H$_2$O$_2$ gives, in $10^{-19}E_{\rm h}$,
\begin{equation}
\underbrace{0.014}_{\text{same O}}\;\underbrace{-\,5.184}_{\text{other O}}\;\underbrace{-\,0.075}_{\text{terms with H}}=-5.245 .
\end{equation}
The same-atom part is 0.3\% of the other-atom part in magnitude; in H$_2$S$_2$ it is 0.05\%. The theorem therefore governs these sums although it fails for individual pairs. A likely reason is that low-energy $p$ waves share nearly one radial shape near the nucleus, where both operators act; this was not tested separately. The smallness does not carry over to one heavy atom with a light partner. The residual same-atom term goes with $Z_A^5$ and gains a factor $(Z_A/Z_B)^2$ relative to $Z_A^3Z_B^2$. In a model HSeOH at $45^\circ$, with a double-zeta basis and a Thomas--Fermi-type screened potential on Se, it is about one sixth of the term with the weak operator on Se and spin--orbit coupling from O, and of opposite sign.

The molecular ratio at $45^\circ$ is $21.93/0.5327=41.2$, an apparent exponent $\ln41.2/\ln2=5.4$. This is no proof of the $Z^5$ law. At $135^\circ$ the ratio is $16.57/0.800=20.7$ and the exponent 4.4; at $90^\circ$ the signs differ and no exponent exists. In the free atoms the weak factor grows from O to S by $5.3724/1.0838=4.957$ and $\xi$ by $2.0521/0.8887=2.309$, together 11.4, an exponent of only 3.5. The remaining factor of 3.6 at $45^\circ$ lies outside these atomic factors, for instance in orbital composition and energy gaps.

From S to Te the atomic exponents are 3.24 and 1.83, with sum 5.07. The closeness to 5 is partly accidental: heavier nuclei have an excess of neutrons, so $|Q|$ grows as $Z^{1.38}$ from S to Te, and with $|Q|\propto Z$ the sum would be 4.69. The steps also vary: 5.4 from S to Se and 4.5 from Se to Te. These atoms are spherical and nonrelativistic, with an exchange-only local-density potential, and the ratios below refer to that model. With $A^2$ taken from the semiclassical integral, the law for $R_s(0)^2$ holds within 2\% for all four. The computed $\xi$ rises from 0.73 of its law in O to 0.94 in Te, and the squared $p$ slope from 0.47 to 0.80, so oxygen is far from the limit in which the powers were derived. For H$_2$O$_2$ and H$_2$S$_2$, where the same-atom terms were found small at leading order in $1/c$, the $Z^5$ rule is thus an estimate for two comparable heavy centres, one supplying $Z^3$ and the other $Z^2$. The numerical output gives the remaining digits.

\section*{Table of computed values}
\begin{verbatim}
G_F = 2.22252e-14 Eh a0^3; sin^2(theta_W) = 0.22305
c = 137.0360 a.u.; Q(H,O,S) = 0.1078, -7.1376, -14.2752
H2O2: XX 1.45 A, XH 0.97 A, XXH 100 deg, 74 basis functions
H2S2: XX 2.05 A, XH 1.35 A, XXH 95 deg, 98 basis functions
Dihedral (deg), E_PV H2O2 (Eh), E_PV H2S2 (Eh)
   0   8.2647e-27  -9.1819e-25
  45  -5.3270e-19  -2.1934e-17
  90   2.0158e-19  -3.1620e-18
 135   7.9959e-19   1.6574e-17
 180  -1.9515e-26   4.8932e-25
H2O2 at -45 deg: 5.3270e-19 Eh
H2O2 at 70 deg: direct -2.2988e-19, series -2.4159e-19 Eh
H2O2 sine coefficients b1,b2,b3 (Eh): 1.952e-19, -6.661e-19, -6.433e-21
H2O2 chiral zeros from series (deg): 81.3
H2S2 sine coefficients b1,b2,b3 (Eh): -3.476e-18, -1.925e-17, -3.141e-19
H2S2 chiral zeros from series (deg): 94.7
H2O2, 45 deg, leading perturbation sum: -5.2449e-19 Eh
  same X 1.397e-21, other X -5.184e-19, terms with H -7.475e-21 Eh
  enantiomer difference 1.065e-18 Eh = 2.797e-12 J/mol = 7.010e-03 Hz
H2S2, 45 deg, leading perturbation sum: -2.0765e-17 Eh
  same X 9.741e-21, other X -2.076e-17, terms with H -1.664e-20 Eh
  enantiomer difference 4.387e-17 Eh = 1.152e-10 J/mol = 2.886e-01 Hz
H2O2, light speed times 4, energy times 64: -5.2499e-19 Eh
H2O2, full lower-block potential: -5.3050e-19 Eh
Same-centre largest |cos(Y,W)|: one p shell 1.3e-16, several p shells 0.847
Same-centre largest |Y.W| / largest |Y||W|: one p shell 4.0e-17, several 2.8e-04
Apparent molecular exponent O to S at 45 deg: 5.364
Atom: weak factor |Q R_s(0) R_p'(0)| (a.u.), xi (Eh)
O : 1.0838e+03, 8.8870e-04
S : 5.3724e+03, 2.0521e-03
Se: 7.2546e+04, 8.9219e-03
Te: 2.4341e+05, 1.7804e-02
Atom: actual/law for R_s(0)^2, R_p'(0)^2, xi
O : 1.003, 0.466, 0.732
S : 0.991, 0.630, 0.853
Se: 0.993, 0.741, 0.910
Te: 0.986, 0.799, 0.944
Atomic exponents: weak factor, spin-orbit, sum
O to S: 2.309, 1.207, 3.517
S to Se: 3.453, 1.950, 5.403
Se to Te: 2.849, 1.626, 4.475
S to Te: 3.235, 1.833, 5.069
\end{verbatim}
